# Grimme's quasi-RRHO entropy and its finite low-frequency limit: a program that tests the result

```python
"""Quasi-rigid-rotor-harmonic-oscillator (quasi-RRHO) entropy of one mode.

Result under test: S = w*S_V + (1-w)*S_R stays finite as the frequency goes
to zero, with limit k*[1/2 + ln(sqrt(2 pi B k T)/hbar)], whereas the harmonic
entropy S_V diverges logarithmically.
  nu   mode wavenumber (cm^-1)      nu0  crossover wavenumber (cm^-1)
  w    1/(1+(nu0/nu)^4)             B    average molecular moment of inertia
  mu   hbar/(2 omega), rotor moment matched to the vibrational quantum
  S_R  classical free-rotor entropy with moment mu*B/(mu+B)
  A_B  hbar^2/(2B) expressed in cm^-1
All entropies in the code are in units of the Boltzmann constant k.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import entr

WAVENUMBER_J = const.h * const.c * 100.0
AMU_A2 = const.atomic_mass * const.angstrom**2
T_ROOM = 300.0
NU0 = 100.0
B_AMU_A2 = 600.0
B_SI = B_AMU_A2 * AMU_A2


def thermal(T):
    """Thermal energy kT in cm^-1."""
    return const.k * T / WAVENUMBER_J


def rotational_constant(moment):
    """hbar^2/(2 I) in cm^-1 for a moment in kg m^2."""
    return const.hbar**2 / (2 * moment) / WAVENUMBER_J


def weight(nu):
    r = (nu / NU0)**4
    return r / (1 + r)


def s_vib(nu, T):
    x = nu / thermal(T)
    return x / np.expm1(x) - np.log(-np.expm1(-x))


def s_rot(nu, T, B=B_SI):
    omega = 2 * np.pi * const.c * 100.0 * nu
    mu = const.hbar / (2 * omega)
    capped = 1 / (1 / mu + 1 / B)
    return 0.5 + 0.5 * np.log(8 * np.pi**3 * capped * const.k * T / const.h**2)


def s_mix(nu, T, B=B_SI):
    w = weight(nu)
    return w * s_vib(nu, T) + (1 - w) * s_rot(nu, T, B)


def vib_levels(nu, T):
    return nu * np.arange(int(60 * thermal(T) / nu) + 10)


def rot_levels(A, T):
    m_max = int(np.sqrt(60 * thermal(T) / A)) + 5
    return A * np.arange(-m_max, m_max + 1, dtype=float)**2


def populations(levels, T):
    p = np.exp(-levels / thermal(T))
    return p / p.sum()


def level_entropy(levels, T):
    """Gibbs entropy -sum p ln p."""
    return entr(populations(levels, T)).sum()


def level_heat_capacity(levels, T):
    """Energy variance over (kT)^2."""
    p = populations(levels, T)
    mean = p @ levels
    return (p @ (levels - mean)**2) / thermal(T)**2


A_B = rotational_constant(B_SI)


def level_mix(nu, T):
    w = weight(nu)
    return (w * level_entropy(vib_levels(nu, T), T)
            + (1 - w) * level_entropy(rot_levels(nu + A_B, T), T))


def slope(nu, T):
    """Closed form of dS/d ln(nu)."""
    x = nu / thermal(T)
    w = weight(nu)
    vib_part = -(x / (2 * np.sinh(x / 2)))**2
    rot_part = -nu / (2 * (nu + A_B))
    return (w * vib_part + (1 - w) * rot_part
            + 4 * w * (1 - w) * (s_vib(nu, T) - s_rot(nu, T)))


# End-point entropies against explicit sums over quantum levels
for nu in (0.1, 1.0, 10.0, 100.0, 500.0):
    assert abs(s_vib(nu, T_ROOM) - level_entropy(vib_levels(nu, T_ROOM), T_ROOM)) < 1e-8
for nu in (0.01, 1.0, 10.0, 100.0):
    exact = level_entropy(rot_levels(nu + A_B, T_ROOM), T_ROOM)
    assert abs(s_rot(nu, T_ROOM) - exact) < 1e-6

# First excitation of a rotor on a ring, diagonalized on a grid, equals nu
nu_ring = 50.0
mu_ring = const.hbar / (2 * 2 * np.pi * const.c * 100.0 * nu_ring)
n_grid = 300
step = 2 * np.pi / n_grid
eye = np.eye(n_grid)
kinetic = (2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)) / step**2
ring = np.linalg.eigvalsh(rotational_constant(mu_ring) * kinetic)
ring_gap = ring[1] - ring[0]
assert abs(ring_gap / nu_ring - 1) < 1e-4  # second-order grid error is 4e-5

# Relative rotation of two tops at zero total angular momentum
I1, I2, rate = sp.symbols("I1 I2 rate", positive=True)
v1, v2 = sp.symbols("v1 v2", real=True)
sol = sp.solve([v1 - v2 - rate, I1 * v1 + I2 * v2], [v1, v2], dict=True)[0]
energy = (I1 * v1**2 + I2 * v2**2).subs(sol) / 2
assert sp.simplify(energy - I1 * I2 / (I1 + I2) * rate**2 / 2) == 0

# Finite limit: the rotor with moment B, summed over its quantum levels
s_limit = level_entropy(rot_levels(A_B, T_ROOM), T_ROOM)
assert abs(s_mix(1e-10, T_ROOM) - s_limit) < 1e-7
small = 1e-4 * A_B
approach = (s_mix(small, T_ROOM) - s_limit) / (small / A_B)
assert abs(approach + 0.5) < 1e-3

# Harmonic divergence, and divergence of the interpolation without the cap B
vib_growth = (level_entropy(vib_levels(0.1, T_ROOM), T_ROOM)
              - level_entropy(vib_levels(1.0, T_ROOM), T_ROOM))
assert abs(vib_growth - np.log(10)) < 1e-4
uncapped_growth = s_mix(1e-6, T_ROOM, np.inf) - s_mix(1e-4, T_ROOM, np.inf)
rotor_growth = (level_entropy(rot_levels(1e-6, T_ROOM), T_ROOM)
                - level_entropy(rot_levels(1e-4, T_ROOM), T_ROOM))
assert abs(uncapped_growth - rotor_growth) < 1e-6
assert abs(rotor_growth - 0.5 * np.log(100)) < 1e-6
capped_growth = s_mix(1e-6, T_ROOM) - s_mix(1e-4, T_ROOM)
assert 0 < capped_growth < 0.01

# Temperature derivative against energy fluctuations of the two level sets
h = 1e-4
heat = {}
for nu in (10.0, 100.0):
    t_ds_dt = (s_mix(nu, T_ROOM * (1 + h)) - s_mix(nu, T_ROOM * (1 - h))) / (2 * h)
    c_vib = level_heat_capacity(vib_levels(nu, T_ROOM), T_ROOM)
    c_rot = level_heat_capacity(rot_levels(nu + A_B, T_ROOM), T_ROOM)
    w = weight(nu)
    assert abs(t_ds_dt - w * c_vib - (1 - w) * c_rot) < 1e-5
    assert abs(c_rot - 0.5) < 1e-5
    heat[nu] = (t_ds_dt, c_vib)

# Slope formula against finite differences, then the temperature at which,
# on heating from T_ROOM, S first rises with nu somewhere within the grid below
for nu in (0.02, 5.0, 90.0, 300.0):
    for T in (300.0, 1000.0):
        numeric = (s_mix(nu * np.exp(h), T) - s_mix(nu * np.exp(-h), T)) / (2 * h)
        assert abs(numeric - slope(nu, T)) < 1e-6
grid = np.linspace(20.0, 300.0, 2801)
T_onset = brentq(lambda T: slope(grid, T).max(), 300.0, 1000.0)
assert np.all(np.diff(s_mix(grid, 0.97 * T_onset)) < 0)
assert np.any(np.diff(s_mix(grid, 1.03 * T_onset)) > 0)
T_HOT = 1000.0
rising = np.flatnonzero(slope(grid, T_HOT) > 0)
nu_min = brentq(slope, grid[rising[0] - 1], grid[rising[0]], args=(T_HOT,))
nu_max = brentq(slope, grid[rising[-1]], grid[rising[-1] + 1], args=(T_HOT,))
assert level_mix(nu_max, T_HOT) > level_mix(nu_min, T_HOT)

# Classical-rotor artefact at high frequency, absent from the level sums
NU_HIGH = 4000.0
assert s_mix(NU_HIGH, T_ROOM) < 0 < level_mix(NU_HIGH, T_ROOM)

# Worked example
print(f"temperature T = {T_ROOM:.1f} K")
print(f"thermal energy kT = {thermal(T_ROOM):.3f} cm^-1")
print(f"crossover nu0 = {NU0:.1f} cm^-1")
print(f"average moment B = {B_AMU_A2:.1f} u A^2")
print(f"rotational constant A_B = {A_B:.5f} cm^-1")
print(f"ring-grid first gap for nu = {nu_ring:.1f} cm^-1: {ring_gap:.4f} cm^-1")
print("columns: nu (cm^-1), w, S_V (k), S_R (k), S (k)")
for nu in (0.001, 0.01, 0.1, 1.0, 10.0, 20.0, 50.0, 100.0, 200.0, 500.0):
    print(f"{nu:8.3f} {weight(nu):10.3e} {s_vib(nu, T_ROOM):9.4f} "
          f"{s_rot(nu, T_ROOM):9.4f} {s_mix(nu, T_ROOM):9.4f}")
print(f"zero-frequency limit of S = {s_limit:.4f} k")
print(f"zero-frequency limit of S = {s_limit * const.R:.3f} J/(mol K)")
print(f"approach coefficient, (S-S(0))/(nu/A_B) = {approach:.5f} k")
print(f"S_V growth from 1 to 0.1 cm^-1 = {vib_growth:.4f} k")
print(f"S growth, 1e-4 to 1e-6 cm^-1, no cap B = {uncapped_growth:.4f} k")
print(f"S growth, 1e-4 to 1e-6 cm^-1, with B = {capped_growth:.5f} k")
NU_SOFT = 10.0
change = s_mix(NU_SOFT, T_ROOM) - s_vib(NU_SOFT, T_ROOM)
print(f"soft mode nu = {NU_SOFT:.1f} cm^-1: S - S_V = {change:.4f} k")
print(f"soft mode: S - S_V = {change * const.R:.3f} J/(mol K)")
print(f"soft mode: free-energy shift = {-T_ROOM * change * const.R / 1000:.3f} kJ/mol")
print(f"soft mode: factor on association constant = {np.exp(change):.4f}")
soft_B = s_mix(NU_SOFT, T_ROOM, B_SI / 10) - s_mix(NU_SOFT, T_ROOM)
limit_B = s_mix(1e-10, T_ROOM, B_SI / 10) - s_mix(1e-10, T_ROOM)
print(f"B divided by 10: change of S at soft mode = {soft_B:.4f} k")
print(f"B divided by 10: change of the limit = {limit_B:.4f} k")
for nu, (mixed, harmonic) in heat.items():
    print(f"nu = {nu:.0f} cm^-1: T dS/dT = {mixed:.4f} k, harmonic C_V = {harmonic:.4f} k")
print(f"onset, on heating from room temperature, of S rising with nu within the search grid = {T_onset:.1f} K")
print(f"at {T_HOT:.0f} K: minimum at {nu_min:.2f} cm^-1, S = {s_mix(nu_min, T_HOT):.4f} k")
print(f"at {T_HOT:.0f} K: maximum at {nu_max:.2f} cm^-1, S = {s_mix(nu_max, T_HOT):.4f} k")
print(f"S at {NU_HIGH:.0f} cm^-1, {T_ROOM:.0f} K = {s_mix(NU_HIGH, T_ROOM):.2e} k")
print(f"same with quantum rotor levels = {level_mix(NU_HIGH, T_ROOM):.2e} k")
print("done: every assertion held")
```

Printed output:

```
temperature T = 300.0 K
thermal energy kT = 208.510 cm^-1
crossover nu0 = 100.0 cm^-1
average moment B = 600.0 u A^2
rotational constant A_B = 0.02810 cm^-1
ring-grid first gap for nu = 50.0 cm^-1: 49.9982 cm^-1
columns: nu (cm^-1), w, S_V (k), S_R (k), S (k)
   0.001  1.000e-20   13.2477    5.5109    5.5109
   0.010  1.000e-16   10.9452    5.3762    5.3762
   0.100  1.000e-12    8.6426    4.7698    4.7698
   1.000  1.000e-08    6.3400    3.7285    3.7285
  10.000  9.999e-05    4.0375    2.5897    2.5898
  20.000  1.597e-03    3.3446    2.2438    2.2455
  50.000  5.882e-02    2.4304    1.7861    1.8240
 100.000  5.000e-01    1.7443    1.4396    1.5920
 200.000  9.412e-01    1.0791    1.0931    1.0800
 500.000  9.984e-01    0.3351    0.6350    0.3356
zero-frequency limit of S = 5.5284 k
zero-frequency limit of S = 45.966 J/(mol K)
approach coefficient, (S-S(0))/(nu/A_B) = -0.49998 k
S_V growth from 1 to 0.1 cm^-1 = 2.3026 k
S growth, 1e-4 to 1e-6 cm^-1, no cap B = 2.3026 k
S growth, 1e-4 to 1e-6 cm^-1, with B = 0.00176 k
soft mode nu = 10.0 cm^-1: S - S_V = -1.4477 k
soft mode: S - S_V = -12.037 J/(mol K)
soft mode: free-energy shift = 3.611 kJ/mol
soft mode: factor on association constant = 0.2351
B divided by 10: change of S at soft mode = -0.0125 k
B divided by 10: change of the limit = -1.1513 k
nu = 10 cm^-1: T dS/dT = 0.5000 k, harmonic C_V = 0.9998 k
nu = 100 cm^-1: T dS/dT = 0.7405 k, harmonic C_V = 0.9811 k
onset, on heating from room temperature, of S rising with nu within the search grid = 622.9 K
at 1000 K: minimum at 65.20 cm^-1, S = 2.4255 k
at 1000 K: maximum at 111.69 cm^-1, S = 2.4995 k
S at 4000 cm^-1, 300 K = -6.40e-08 k
same with quantum rotor levels = 9.41e-08 k
done: every assertion held
```
